# Longitudinal and transverse piezoresistance of p-type silicon along [110]

## Problem

A thin bar of lightly doped p-type silicon lies in the (001) plane at room temperature. Its current flows along $[110]$. Smith's piezoresistance coefficients for this material, referred to the cube axes $x,y,z$, are

$$
\pi_{11}=6.6,\qquad \pi_{12}=-1.1,\qquad \pi_{44}=138.1,
$$

all in units of $10^{-11}\ \mathrm{Pa}^{-1}$. They are the data of the exercise.

(a) Show that cubic symmetry leaves three constants in the linear relation between stress and resistivity, and fix the factor of two in the meaning of $\pi_{44}$.

(b) Derive the longitudinal coefficient $\pi_L$, for uniaxial stress along $[110]$, and the transverse coefficient $\pi_T$, for uniaxial stress along $[1\bar10]$. Evaluate both.

(c) Turn the bar by an angle $\varphi$ from $[100]$ within the plane, keeping the stress parallel or perpendicular to the current. How do the coefficients vary, and what is special about $[110]$?

(d) For a stress of magnitude $0.0005\ \mathrm{eV/Å^3}$, find the resistivity change under longitudinal tension, under transverse tension, and under equal tension along both directions. What does longitudinal compression do to the conductivity?

Tension is positive. The response is taken to first order in stress, and the unstressed resistivity $\rho_0$ is isotropic. The algebra contains no physical constants, so it reads the same in atomic units as in any other system.

## Solution

### (a) The three constants

The resistivity tensor $\rho_{ij}$ gives the electric field produced by a current density, $E_i=\sum_j\rho_{ij}J_j$. The most general linear effect of a stress $\sigma_{kl}$ on it is

$$
\frac{\Delta\rho_{ij}}{\rho_0}=\sum_{kl}\pi_{ijkl}\,\sigma_{kl}.
$$

Without a magnetic field $\rho_{ij}$ is symmetric, and so is the stress. We may therefore take $\pi_{ijkl}$ to be unchanged when $i$ and $j$ are exchanged, or $k$ and $l$.

The macroscopic symmetry of silicon is that of a cube. It includes the reflection $x\to-x$, which multiplies a component by $-1$ for every index equal to $x$. A component with an odd number of $x$ indices would have to equal its own negative, so it vanishes. The same holds for $y$ and $z$. In every surviving component each axis label occurs an even number of times, which leaves three types: $\pi_{xxxx}$, $\pi_{xxyy}$ and $\pi_{xyxy}$.

The cube also allows any permutation of its axes. All components of one type are then equal, for example $\pi_{xxyy}=\pi_{yyxx}=\pi_{zzxx}$. Three numbers remain.

For the diagonal part we name them $\pi_{11}=\pi_{xxxx}$ and $\pi_{12}=\pi_{xxyy}$, so that

$$
\frac{\Delta\rho_{xx}}{\rho_0}=\pi_{11}\sigma_{xx}+\pi_{12}(\sigma_{yy}+\sigma_{zz}),
\tag{1}
$$

with the corresponding equations for $yy$ and $zz$. For the off-diagonal part, the sum over $k$ and $l$ meets the shear stress twice, once as $\sigma_{xy}$ and once as $\sigma_{yx}$:

$$
\frac{\Delta\rho_{xy}}{\rho_0}
=\pi_{xyxy}\sigma_{xy}+\pi_{xyyx}\sigma_{yx}
=2\pi_{xyxy}\sigma_{xy}
\equiv\pi_{44}\sigma_{xy}.
\tag{2}
$$

Thus $\pi_{44}=2\pi_{xyxy}$. Here $\sigma_{xy}$ is the tensor component of the stress, with no extra factor of two.

### (b) The two coefficients along [110]

**The stress in cube axes.** Let a uniaxial stress $\sigma$ act along the unit vector $\mathbf s$. Its tensor is

$$
\sigma_{ij}=\sigma s_is_j .
$$

To see this, take a plane with unit normal $\mathbf m$. The force per area on it is $\sum_j\sigma_{ij}m_j=\sigma s_i(\mathbf s\cdot\mathbf m)$. It equals $\sigma\mathbf s$ on a plane normal to $\mathbf s$ and vanishes on planes that contain $\mathbf s$, as a uniaxial load requires.

For stress along $[110]$ the unit vector is $(1,1,0)/\sqrt2$, and

$$
\sigma_{xx}=\sigma_{yy}=\frac{\sigma}{2},\qquad
\sigma_{xy}=+\frac{\sigma}{2},\qquad \sigma_{zz}=0.
$$

For stress along $[1\bar10]$ it is $(1,-1,0)/\sqrt2$. The diagonal components are the same, but $\sigma_{xy}=-\sigma/2$. The two loads differ in the sign of the shear stress and in nothing else.

**The resistivity change.** Equations (1) and (2) give, with the upper sign for stress along $[110]$ and the lower for $[1\bar10]$,

$$
\frac{\Delta\rho_{xx}}{\rho_0}=\frac{\Delta\rho_{yy}}{\rho_0}
=\frac{(\pi_{11}+\pi_{12})\sigma}{2},\qquad
\frac{\Delta\rho_{xy}}{\rho_0}=\pm\frac{\pi_{44}\sigma}{2}.
\tag{3}
$$

**Projection on the current.** With $\mathbf J=J\mathbf n$, the field component along the current, per unit current density, is

$$
\rho_n=\frac{\mathbf n\cdot\mathbf E}{J}=\sum_{ij}n_i\rho_{ij}n_j .
$$

For $\mathbf n=(1,1,0)/\sqrt2$ each product $n_in_j$ within the plane is $1/2$. The terms $xy$ and $yx$ both contribute, so

$$
\Delta\rho_n=\frac{\Delta\rho_{xx}+\Delta\rho_{yy}}{2}+\Delta\rho_{xy}.
$$

Inserting (3) and dividing by $\rho_0\sigma$ gives

$$
\boxed{\;\pi_L=\frac{\pi_{11}+\pi_{12}+\pi_{44}}{2},\qquad
\pi_T=\frac{\pi_{11}+\pi_{12}-\pi_{44}}{2}\;}
\tag{4}
$$

The word "transverse" refers here to stress in the plane. A stress along the surface normal $[001]$ is also perpendicular to the current, but it has $\sigma_{zz}=\sigma$ as its one nonzero component. Then $\Delta\rho_{xx}=\Delta\rho_{yy}=\rho_0\pi_{12}\sigma$ and $\Delta\rho_{xy}=0$, so its coefficient is $\pi_{12}$.

**Numbers.** A piezoresistance coefficient is an inverse stress. Since

$$
1\ \mathrm{eV/Å^3}=1.602\times10^{11}\ \mathrm{Pa},
$$

a coefficient in $\mathrm{Pa}^{-1}$ is multiplied by $1.602\times10^{11}$ to express it in $\mathrm{Å^3/eV}$. The powers of ten cancel against those of the data:

$$
\frac{\pi_{11}+\pi_{12}}2=\frac{6.6-1.1}{2}\times1.602=4.4\ \mathrm{Å^3/eV},
$$

$$
\frac{\pi_{44}}2=\frac{138.1}{2}\times1.602=110.6\ \mathrm{Å^3/eV}.
$$

The sum and the difference are

$$
\pi_L=4.4+110.6=115.0\ \mathrm{Å^3/eV}=71.8\times10^{-11}\ \mathrm{Pa}^{-1},
$$

$$
\pi_T=4.4-110.6=-106.2\ \mathrm{Å^3/eV}=-66.3\times10^{-11}\ \mathrm{Pa}^{-1}.
$$

The shear term supplies 96.2 % of $\pi_L$. It enters $\pi_T$ with the opposite sign, which is why the two coefficients are large, opposite and nearly equal in size. Their magnitudes differ by twice the small half-sum, that is by $\pi_{11}+\pi_{12}$.

There is a geometrical reading of this. Tension along $[110]$ makes the two face diagonals of the cube inequivalent, whereas $[100]$ and $[010]$ remain equivalent. The resistivity rises along the stretched diagonal. Along the other diagonal the projection reverses the sign of $\Delta\rho_{xy}$, and the resistivity falls with coefficient $\pi_T$. One uniaxial load therefore produces both effects, in two bars at right angles.

**Resistivity and resistance.** The coefficients describe the material, not the shape of the bar. A bar of length $\ell$, width $w$ and thickness $d$ has $R=\rho_n\ell/(wd)$, hence to first order

$$
\frac{\Delta R}{R}=\frac{\Delta\rho_n}{\rho_0}
+\frac{\Delta\ell}{\ell}-\frac{\Delta w}{w}-\frac{\Delta d}{d}.
$$

The last three terms are strains, of the order of the stress divided by Young's modulus. For silicon that modulus is roughly $1\ \mathrm{eV/Å^3}$, so the shape contributes something of order $1\ \mathrm{Å^3/eV}$ to the response. This is small beside $\pi_L$ and $\pi_T$, but less so beside $\pi_{11}$ or $\pi_{12}$.

### (c) Turning the bar in the plane

Write $c=\cos\varphi$ and $s=\sin\varphi$. The current direction is $\mathbf n=(c,s,0)$ and the perpendicular direction in the plane is $\mathbf t=(-s,c,0)$.

**Stress along the current.** The components are $\sigma_{xx}=c^2\sigma$, $\sigma_{yy}=s^2\sigma$ and $\sigma_{xy}=cs\,\sigma$. From (1) and (2),

$$
\frac{\Delta\rho_{xx}}{\rho_0\sigma}=\pi_{11}c^2+\pi_{12}s^2,\quad
\frac{\Delta\rho_{yy}}{\rho_0\sigma}=\pi_{11}s^2+\pi_{12}c^2,\quad
\frac{\Delta\rho_{xy}}{\rho_0\sigma}=\pi_{44}cs .
$$

The projection is $c^2\Delta\rho_{xx}+s^2\Delta\rho_{yy}+2cs\,\Delta\rho_{xy}$, so

$$
\pi_L(\varphi)=\pi_{11}(c^4+s^4)+2\pi_{12}c^2s^2+2\pi_{44}c^2s^2 .
$$

Squaring $c^2+s^2=1$ gives $c^4+s^4=1-2c^2s^2$. With the abbreviation

$$
D=\pi_{11}-\pi_{12}-\pi_{44}
$$

and $c^2s^2=\tfrac14\sin^22\varphi$, this becomes

$$
\pi_L(\varphi)=\pi_{11}-2Dc^2s^2=\pi_{11}-\frac D2\sin^22\varphi .
\tag{5}
$$

**Stress across the current.** Now $\sigma_{xx}=s^2\sigma$, $\sigma_{yy}=c^2\sigma$ and $\sigma_{xy}=-cs\,\sigma$. The same projection gives

$$
\begin{aligned}
\pi_T(\varphi)&=c^2(\pi_{11}s^2+\pi_{12}c^2)+s^2(\pi_{11}c^2+\pi_{12}s^2)-2\pi_{44}c^2s^2\\
&=2\pi_{11}c^2s^2+\pi_{12}(1-2c^2s^2)-2\pi_{44}c^2s^2\\
&=\pi_{12}+\frac D2\sin^22\varphi .
\end{aligned}
\tag{6}
$$

**Limits.** At $\varphi=0$ the sine vanishes and the coefficients are $\pi_{11}$ and $\pi_{12}$, as their definitions demand. At $\varphi=45^\circ$ the squared sine is one. Then $\pi_{11}-D/2=(\pi_{11}+\pi_{12}+\pi_{44})/2$ and $\pi_{12}+D/2=(\pi_{11}+\pi_{12}-\pi_{44})/2$, which is (4) again.

If $D$ were zero, neither coefficient would depend on direction, and the response would be that of an isotropic solid. The quantity $D$ thus measures the anisotropy. For the given data

$$
D=(6.6+1.1-138.1)\times1.602=-208.9\ \mathrm{Å^3/eV}.
$$

Because $D$ is negative, (5) rises with $\sin^22\varphi$ and (6) falls. In the plane, $\pi_L$ is largest and $\pi_T$ most negative at $\varphi=45^\circ$, the $[110]$ direction. The equivalent direction $[1\bar10]$ gives the same values. A bar along $[100]$ has the small coefficients $\pi_{11}$ and $\pi_{12}$, because a load along or across it produces no shear stress in the cube axes.

**The sideways field.** The current may also produce a field across the bar. For stress along the current its size follows from the projection on $\mathbf t$ and $\mathbf n$:

$$
\begin{aligned}
\frac{\mathbf t\cdot\Delta\rho\cdot\mathbf n}{\rho_0\sigma}
&=\frac{-cs(\Delta\rho_{xx}-\Delta\rho_{yy})+(c^2-s^2)\Delta\rho_{xy}}{\rho_0\sigma}\\
&=-cs\cos2\varphi\,(\pi_{11}-\pi_{12})+cs\cos2\varphi\,\pi_{44}
=-\frac D4\sin4\varphi .
\end{aligned}
$$

We used $c^2-s^2=\cos2\varphi$ and $cs\cos2\varphi=\tfrac14\sin4\varphi$. The field vanishes at $0^\circ$ and $45^\circ$, but not at a general angle between them. For transverse stress along $[1\bar10]$ it also vanishes, since (3) has $\Delta\rho_{xx}=\Delta\rho_{yy}$.

This matters when resistivity is converted to conductivity. Along $[110]$, for either of the two loads, the current direction is a principal axis of the resistivity tensor, and the conductivity along it is $1/\rho_n$. At a general angle the inverse tensor also contains the sideways element. The conductivity along $\mathbf n$ then differs from $1/\rho_n$ by a term of second order in the stress.

### (d) A stress of 0.0005 eV/Å³

**Single loads.** Multiplying each coefficient by the stress gives, for tension,

$$
\text{longitudinal:}\quad \frac{\Delta\rho_n}{\rho_0}=115.0\times0.0005=+5.75\ \%,
$$

$$
\text{transverse:}\quad \frac{\Delta\rho_n}{\rho_0}=-106.2\times0.0005=-5.31\ \%.
$$

**Equal tension along both directions.** The linear law allows the two responses to be added. The shear terms cancel:

$$
\frac{\Delta\rho_n}{\rho_0}=(\pi_L+\pi_T)\sigma=(\pi_{11}+\pi_{12})\sigma
=8.8\times0.0005=+0.44\ \%.
$$

This is less than a tenth of either single effect. Turning the bar does not help, since the sum of (5) and (6) is $\pi_{11}+\pi_{12}$ at every angle. The reason is that equal tension along two perpendicular directions is the same load whichever pair of axes in the plane is used to describe it. In the cube axes it has $\sigma_{xx}=\sigma_{yy}=\sigma$ and $\sigma_{xy}=0$, so (1) and (2) give $\Delta\rho_{xx}=\Delta\rho_{yy}$ and $\Delta\rho_{xy}=0$. The resistivity is then the same for every current direction in the plane. For so small a response the change of the bar's shape is a more noticeable correction than it was for a single load.

**Opposite loads.** Compression along the current combined with equal tension across it makes the shear terms add:

$$
\frac{\Delta\rho_n}{\rho_0}=(-\pi_L+\pi_T)\sigma=-\pi_{44}\sigma .
$$

The two contributions are $-5.75\ \%$ and $-5.31\ \%$, together about $-11.1\ \%$. In the cube axes this load is a pure shear stress, with $\sigma_{xx}=\sigma_{yy}=0$ and $\sigma_{xy}=-\sigma$. It isolates the large coefficient, just as equal tension removes it.

**Conductivity under longitudinal compression.** Reversing the longitudinal load changes the resistivity by $-5.75\ \%$. Since $[110]$ is a principal axis, the relative conductivity is

$$
\frac{\rho_0}{\rho_n}=\frac1{1-0.0575}=1.061,
$$

a rise of $6.1\ \%$. The rise exceeds the fall in resistivity because a reciprocal was taken, and the excess is of second order in the stress. The starting law omits its own second-order terms, so the excess should not be read as a prediction. What the model supports is a rise of about $6\ \%$.

For a hole channel the result can be put in terms of mobility. With hole density $p$ and mobility $\mu$ along the current, the conductivity in atomic units is $p\mu$. If the stress leaves $p$ unchanged, the whole rise belongs to the mobility. Within this model, compression along a $[110]$ channel and tension across it both improve hole conduction.

**Where the numbers apply.** Equations (4) to (6) follow from cubic symmetry and linearity, so they hold for any cubic crystal of this symmetry class with its own three coefficients. The values $71.8$ and $-66.3$ are tied to the data: lightly doped bulk p-type silicon near room temperature. Other doping levels or temperatures need their own coefficients. In a thin inversion layer the confining field singles out the surface normal, so the cubic argument of part (a) no longer holds as it stands. The bulk values are then at most a guide to the signs of the two $[110]$ coefficients. Their sizes, and the small coefficients for a bar along $[100]$, must be measured or calculated for the layer itself. At larger stress the linear law itself fails, and tension and compression need no longer give equal and opposite changes.
